# Speed of a wafer bonding front limited by viscous air expulsion, part 2

A thin elastic wafer bonds to a flat rigid support while air is pushed out of the gap ahead of a straight front, which moves to the right at constant speed $U$. The coordinate $x$ is measured from the front. The gap $h(x)$ is open for $x>0$ and closed for $x\le0$, and a prime means a derivative with respect to $x$. SI units are used. The wafer is unbounded to the right, its weight is neglected and slopes are small.

$W$ is the adhesion energy per unit area, $B$ the bending stiffness per unit width, $\eta$ the air viscosity, $\lambda$ the mean free path (so far constant), $p$ the air pressure minus the ambient pressure $p_0$, $q$ the volume flow per unit width, and $\kappa=h''(0)$ the tip curvature. With first-order slip at the walls (slip length $\lambda$) and no air left behind,

$$q=-\frac{h^2(h+6\lambda)}{12\eta}\,p',\qquad q=Uh,\qquad p'=-\frac{12\eta U}{h(h+6\lambda)},$$

$$Bh''''=p,\qquad W=\tfrac12B\kappa^2,\qquad \kappa=\sqrt{\frac{2W}{B}} .$$

Without slip ($\lambda=0$) the curvature diverges at the front, and no steady front with $U>0$ and finite tip curvature exists.

The first half scaled the problem with $h=6\lambda H$, $x=LX$ and the front length $L=(6\lambda/\kappa)^{1/2}$. With derivatives of $H$ taken with respect to $X$,

$$H^{(5)}=-\frac{\Gamma}{H(H+1)},\qquad
\Gamma=\frac{12\eta UL^5}{B(6\lambda)^3},$$

where $H(0)=H'(0)=0$ and $H''(0)=1$. The speed law is

$$U=C\frac{W^{5/4}\lambda^{1/2}}{\eta B^{1/4}},\qquad C=\frac{2^{5/4}\sqrt6}{12}\,\Gamma .$$

A damped numerical iteration gave

$$\Gamma=0.1597,\qquad C=0.0775 .$$

Far ahead $h=cx^{5/3}$, with $c^3=243A_\infty/280$ and $A_\infty=12\eta U/B$.

The viscous loss per unit time and width, $\int q(-p')\,dx=U\int h(-p')\,dx$, equals the adhesion energy $WU$ released per unit time. This is the energy balance

$$W=12\eta U\int_0^\infty\frac{dx}{h+6\lambda} .$$

## Tests of the solution

The energy balance was not used to find $U$, so it tests the result. For the example below the integral gives $1.0000005\,W$. Integrating the scaled fifth-order equation forward from about $0.1L$ to $8L$, starting from the computed derivatives, reproduces the final gap with a relative error of $6\times10^{-8}$. At $x=100$ m, a distance meaningful for the unbounded mathematical problem alone, the ratio of $h^3/x^5$ to its predicted far-field value is $0.99998$.

The exponents were tested by solving the dimensional equations again. Multiplying $W$ by 4, $B$ by 16 or $\lambda$ by 4, with the other parameters held fixed, gives exponents of $1.25000$, $-0.25000$ and $0.50000$.

## Viscosity at fixed gas pressure

In kinetic theory the mean free path can be expressed through the viscosity. Use $\eta=\frac12\rho\bar v\lambda$, with mean molecular speed $\bar v=\sqrt{8k_BT/(\pi m)}$ and density $\rho=p_0m/(k_BT)$. Here $m$ is the molecular mass, $T$ the temperature and $k_B$ the Boltzmann constant. Then

$$\lambda=\frac{2\eta}{\rho\bar v}=\frac{\eta}{p_0}\sqrt{\frac{\pi k_BT}{2m}} .$$

At fixed $p_0$, $T$ and $m$ the mean free path is proportional to $\eta$, and the speed law gives $U\propto\eta^{1/2}/\eta=\eta^{-1/2}$. Doubling $\eta$ and $\lambda$ together in the numerical solution gives the exponent $-0.50000$. The factor $1/\eta$ in the speed law should therefore not be read as the effect of changing viscosity at fixed pressure. At fixed $\eta$ and $T$ the model also gives $U\propto p_0^{-1/2}$.

## Another cutoff keeps the exponents

Suppose instead that the air does not slip, but that a constant gap $a$ remains between the bonded surfaces, filled with air at unchanged density. The total gap is $h+a$. The air left behind occupies $a$, so the flow is $q=U(h+a)-Ua=Uh$, and

$$p'=-12\eta U\frac{h}{(h+a)^3} .$$

With $h=aH$ and $x=(a/\kappa)^{1/2}X$, the algebra of the first half applies with $a$ in place of $6\lambda$. It gives $U\propto W^{5/4}a^{1/2}/(\eta B^{1/4})$. The numerical solution confirms the exponents $1.25$, $-0.25$ and $0.50$, with prefactor $0.083$. The powers of $W$ and $B$ thus come from bending and viscous flow, while the cutoff sets the missing length. They hold if that length does not itself depend on $W$ or $B$.

## An InP wafer in room air

Take an InP wafer of thickness $t=0.60$ mm on a flat rigid support, with $W=50$ mJ/m². The plate modulus for bending along [100] is taken as 70 GPa. These are rough typical values. The air has $\eta=18$ µPa s, $T=293$ K, $p_0=101.3$ kPa and a mean molecular mass of 29 atomic mass units, which gives $\lambda=64.5$ nm. The stiffness and curvature are

$$B=\frac{(70\times10^9)(0.60\times10^{-3})^3}{12}=1.26\ \text{N m},\qquad
\kappa=\sqrt{\frac{2(0.050)}{1.26}}=0.282\ \text{m}^{-1}.$$

The front length is $L=\sqrt{6(64.5\times10^{-9})/0.282}=1.17\times10^{-3}$ m, or 1.17 mm. With $W^{5/4}=0.02364$, $\lambda^{1/2}=2.540\times10^{-4}$ and $B^{1/4}=1.0595$ in SI units,

$$U=0.0775\,\frac{(0.02364)(2.540\times10^{-4})}{(18\times10^{-6})(1.0595)}
=0.0244\ \text{m/s}.$$

The model front moves at 24 mm/s, or 2.4 cm/s.

The gap reaches $6\lambda$ at $x=1.96$ mm. This is more than $L$, partly because a gap of constant curvature would already need $\sqrt2L=1.66$ mm, and partly because the curvature falls ahead of the front. The excess pressure is 18 kPa where $h=6\lambda$ and 92 kPa where $h=\lambda$. Half the viscous loss occurs within 2.7 mm of the front, and 41 % occurs where $h<6\lambda$. The loss is therefore not confined to the narrowest part of the gap.

## When the air is compressed

At $h=\lambda$ the total pressure is nearly twice the ambient pressure, so the local mean free path is about half its ambient value. The assumption of constant $\lambda$ is poor there. With $P=p_0+p$, the isothermal gas has the local mean free path $\lambda p_0/P$.

If no gas is left behind, the narrow-gap limit of the pressure equation becomes

$$\frac{P'}{P}=-\frac{2\eta U}{\lambda p_0h}\approx-\frac{4\eta U}{\lambda p_0\kappa x^2},\qquad
\ln P\approx\frac{x_c}{x}+\text{constant},\qquad x_c=\frac{4\eta U}{\lambda p_0\kappa} .$$

For the example $x_c=0.95$ mm, which is comparable with $L$. Towards the front the pressure would grow exponentially, until six times the local mean free path became shorter than the gap. The continuum law would then return, and with it the divergent curvature. Slip that weakens under pressure thus does not suffice as a cutoff. Some residual gap, or another process at small distances, is also needed.

A residual gap $a$ can hold trapped gas at a pressure $P_t$. In the bonded region the gap is constant. There the mass balance below, taken with $h=0$, makes any difference $P-P_t$ grow with distance behind the front: a pressure above $P_t$ would rise without limit, and one below $P_t$ would fall to zero. Hence $P=P_t$ there and at $x=0$. Mass balance gives $Pq=U[P(h+a)-P_ta]$, and so

$$P'=-\frac{12\eta U}{(h+a)(h+a+6\lambda p_0/P)}\left[1-\frac{P_ta}{P(h+a)}\right].$$

Solving this with the plate equation gives 21.6 mm/s for $a=1$ nm and 24.2 mm/s for $a=3$ nm. These are 12 % and 1 % below the speed with constant $\lambda$ and no residual gap. The excess pressure at the front is 3.1 MPa for $a=1$ nm.

The small difference at 3 nm does not mean that compression is negligible, because a residual gap alone raises the speed. With constant $\lambda$ and $a=1$ nm the speed is 26.2 mm/s, which is 7 % above the value without the gap. The energy balance explains most of this rise. Its integrand becomes $h^2/[(h+a)^2(h+a+6\lambda)]$. Near the front $h\approx\kappa x^2/2$, and the integral is reduced by about

$$\frac1{6\lambda}\int_0^\infty\left[1-\frac{h^2}{(h+a)^2}\right]dx
=\frac{3\pi}{4}\,\frac{\sqrt{2a/\kappa}}{6\lambda}\approx510 .$$

The full integral without the gap is $W/(12\eta U)\approx9480$, so the reduction is 5 %. The speed must rise by about 6 % to restore the balance if the profile is unchanged. Compared at the same gap of 1 nm, compression and the trapping of compressed gas lower the speed from 26.2 to 21.6 mm/s, or by 18 %.

Compression also changes the scaling. Between $W=50$ and 55 mJ/m², with $a=1$ nm held fixed, the local exponent is $1.19$ instead of $1.25$. The pressure scale of the simple model gives a first measure of the compression. From $Bh''''=p$ and the scaled variables,

$$p=\frac{6\lambda B}{L^4}H''''=\frac{B\kappa^2}{6\lambda}H''''=\frac{W}{3\lambda}H'''' .$$

The ratio of this scale to the ambient pressure is $W/(3\lambda p_0)$, which is $2.5$ here. A smaller adhesion energy reduces it, but the exponent recovers slowly. At $W=5$ mJ/m² with $a=1$ nm, compression lowers the speed by only 4 %, yet the local exponent is still $1.21$. At fixed temperature $\lambda p_0$ does not depend on the ambient pressure, so a partial vacuum does not reduce the ratio. For the example with the same 1 nm gap, halving the ambient pressure even raises the loss of speed through compression from 18 % to 21 %.

## Other effects left out

**Slip.** The first-order slip law is used even where $h<\lambda$, outside the range in which it can be justified. Raising the slip length by 30 % raises the speed to 27.8 mm/s, or by 14 %, as the square root requires. The error of the slip law itself is larger. With a flow law from the linearized Boltzmann equation in its place, at constant $\lambda$, the speed is about 30 mm/s, or roughly a quarter higher. The exponents stay the same, because this correction depends only on $h/\lambda$, but the value of $C$ and the speeds given here belong to the slip model. So do the compressed-gas results. With the kinetic flow law (BGK collision model, diffuse walls) and a 1 nm gap, compression lowers the speed from 31.4 to 25.1 mm/s, or by 20 %, the excess pressure at the front is about 2.2 MPa, and the local exponent of $W$ is $1.14$. A gap of 1 nm is only a few molecular diameters wide, so either gas law is a rough guide there.

**Plate shear.** The thin-plate theory neglects shear through the thickness. With a rough shear modulus $G=45$ GPa, the ratio of shear to bending deflection is estimated as $B/(\frac56GtL^2)=4$ % at a distance of about $L$ from the front. Closer in it is larger, more than 20 % at $0.3L$. That distance is less than the wafer thickness, which is about half of $L$, so the plate theory does not describe the gap accurately there. The resulting change of speed was not computed.

**Anisotropy.** For bending along [110] a rough plate modulus of 93 GPa gives 22.7 mm/s, which is 7 % less than along [100].

**Wafer edge.** A free edge 50 mm ahead of the front, at ambient pressure, changes the speed to 24.2 mm/s if the motion is treated as steady. This is 0.7 % lower. The energy balance still holds, with its integral ending at the edge. A lower speed then requires a larger integral over a shorter range. The gap must therefore be smaller than in the unbounded case over at least part of that range. The sign of the effect depends on the distance: with the edge 25 mm ahead the speed is 24.6 mm/s, 0.9 % higher than in the unbounded case.

**Weight.** With a rough density of 4800 kg/m³ the weight of the wafer per unit area is 28 Pa. The moment of this weight over 50 mm is 10 % of the moment $B\kappa$ at the front. It acts to close the gap, but a narrower gap also raises the air pressure that opposes the closing. When the steady equations are solved with this load and a free edge at 50 mm, the speed differs by less than 0.1 % from that of a weightless wafer with the same edge. This near-zero value comes from a cancellation. The gap at the edge is 14 % narrower, which raises the viscous loss, while the descending wafer adds the work of its weight to $W$ in the energy balance. The change of speed is $+0.2$ % with the edge at 25 mm and $-0.7$ % at 75 mm, where the ratio of moments is 22 %. Over this range the ratio of moments greatly overstates the effect on the speed.

**Inertia.** The inertia of the wafer relative to its bending force is estimated as $\rho_wtU^2L^2/B\approx2\times10^{-9}$, with $\rho_w$ the wafer density. For the air the corresponding ratio to viscous forces is about $2\times10^{-7}$. Both are negligible.

## The model beside real bonding

Adhesion energies of some tens of mJ/m² and front speeds of the order of a centimetre per second are the rough scale for polished semiconductor wafers that bond spontaneously in room air. The example lies in this regime, but it is not a prediction for a particular InP wafer. Real surfaces break the assumption of one known, constant $W$: it depends on cleaning, adsorbed water and roughness. An uncertainty of 20 % upward in $W$ alone moves the speed by a factor $1.2^{5/4}=1.26$. The residual gap is also not well known, and between the two values considered here it moves the compressed-gas result by about 12 %. The speed law is best used to compare wafers with the same surface preparation in the same gas. Even then the exponent $5/4$ requires that compression at the front be weak. In the compressed-gas example with a 1 nm gap the local exponent was $1.19$ with first-order slip and $1.14$ with the kinetic flow law.

The numerical output below lists the main computed values.

## Computed values

```
adhesion energy W = 50.0 mJ/m2
air viscosity = 18.0 uPa s
temperature = 293 K; ambient pressure = 101.3 kPa
wafer thickness = 0.60 mm
plate modulus along [100] = 70 GPa
plate modulus along [110] = 93 GPa
shear modulus = 45 GPa
wafer density = 4800 kg/m3
mean free path = 64.53 nm
bending stiffness B = 1.2600 N m
tip curvature = 0.2817 1/m
front length L = 1.1723 mm
eigenvalue Gamma = 0.15968 (pure number)
prefactor C = 0.07752 (pure number)
front speed U = 24.415 mm/s = 2.4415 cm/s
viscous loss / W = 1.0000005
far-field coefficient ratio = 0.999977
direct integration, relative gap error = 5.9e-08
exponent of W = 1.25000
exponent of B = -0.25000
exponent of mean free path = 0.50000
exponent of viscosity, fixed pressure = -0.50000
excess pressure at h = 6 lam: 17.54 kPa
excess pressure at h = lam: 92.24 kPa
distance where h = 6 lam: 1.963 mm
half of viscous loss within 2.706 mm
loss share where h < 6 lam: 41.4 %
gap cutoff, no slip: exponent of W = 1.25000
gap cutoff, no slip: exponent of B = -0.25000
gap cutoff, no slip: exponent of gap = 0.50000
gap cutoff, no slip: prefactor = 0.08287
gap cutoff 1 nm, no slip: speed = 3.249 mm/s
constant slip + 1 nm gap: speed = 26.176 mm/s
compressed gas, 1 nm gap: speed = 21.561 mm/s
compressed gas, 3 nm gap: speed = 24.204 mm/s
compressed gas, 1 nm gap: tip excess = 3.056 MPa
compressed gas, 1 nm gap: local W exponent = 1.1932
free edge 50 mm ahead: speed = 24.234 mm/s
stiffness along [110]: speed = 22.741 mm/s
slip length 30 % larger: speed = 27.838 mm/s
wafer weight per area = 28.24 Pa
weight moment / tip moment = 9.95 %
plate shear / bending = 4.07 %
wafer inertia / bending = 1.9e-09
reduced Reynolds number of air = 2.1e-07
```
